# Imprint fields of a fixed charge sheet between short-circuited metal electrodes: a numerical check

```python
"""Fixed charge sheet between metal electrodes: fields and loop shifts.

Result under test, with z measured upward from the lower electrode:
    E_low = (eps_up*V - s*d_up) / S,   E_up = (eps_low*V + s*d_low) / S
    s = sigma - (P_up - P_low),        S = eps_up*d_low + eps_low*d_up
sigma: free sheet charge per area; d, eps, P: thickness, background
permittivity and polarization of the regions below (low) and above (up);
V: integral of E over the film, zero for short-circuited electrodes of the
same metal that screen perfectly, as assumed here.
The independent side is a finite-difference solution of Gauss's law.
All internal quantities are in SI units.
"""
import numpy as np
from scipy.constants import epsilon_0, e, physical_constants

CELLS = 100
THICKNESS = 10e-9
CELL = THICKNESS / CELLS
MV_CM = 1e8          # V/m in one MV/cm
UC_CM2 = 1e-2        # C/m^2 in one microcoulomb/cm^2
AU_FIELD = physical_constants["atomic unit of electric field"][0]


def sheet_fields(V, sigma, d_low, d_up, eps_low, eps_up, P_low=0.0, P_up=0.0):
    """Derived formula for the two uniform fields."""
    s = sigma - (P_up - P_low)
    S = eps_up * d_low + eps_low * d_up
    return (eps_up * V - s * d_up) / S, (eps_low * V + s * d_low) / S


def solve_film(V, eps, pol, node_charge):
    """Solve div(eps*E + P) = free charge with fixed electrode potentials.

    eps and pol live on cells, node_charge (C/m^2) on interior nodes.
    Returns the field in every cell.
    """
    c = eps / CELL
    matrix = np.diag(c[:-1] + c[1:])
    matrix -= np.diag(c[1:-1], 1) + np.diag(c[1:-1], -1)
    rhs = node_charge - (pol[1:] - pol[:-1])
    rhs[0] += c[0] * V
    phi = np.concatenate(([V], np.linalg.solve(matrix, rhs), [0.0]))
    return (phi[:-1] - phi[1:]) / CELL


def sheet_at(node, sigma):
    charge = np.zeros(CELLS - 1)
    charge[node - 1] = sigma
    return charge


def two_regions(node, low, up):
    return np.where(np.arange(CELLS) < node, low, up).astype(float)


eps = 30 * epsilon_0
sigma = 1 * UC_CM2
node0 = 20
z0 = node0 * CELL
zeros = np.zeros(CELLS)
uniform = np.full(CELLS, eps)

# Fields for several depths, permittivities, voltages and polarizations.
worst = 0.0
cases = [(20, 30, 30, 0.0, 0.0, 0.0), (50, 30, 30, 0.0, 0.0, 0.0),
         (80, 30, 30, 0.0, 0.0, 0.0), (35, 10, 30, 0.7, 0.0, 0.0),
         (65, 40, 15, -0.4, 0.1, -0.15), (20, 30, 30, 0.0, -0.2, 0.2)]
for node, r_low, r_up, V, P_low, P_up in cases:
    e_low, e_up = r_low * epsilon_0, r_up * epsilon_0
    numeric = solve_film(V, two_regions(node, e_low, e_up),
                         two_regions(node, P_low, P_up), sheet_at(node, sigma))
    formula = sheet_fields(V, sigma, node * CELL, THICKNESS - node * CELL,
                           e_low, e_up, P_low, P_up)
    expected = two_regions(node, *formula)
    error = np.max(np.abs(numeric - expected)) / np.max(np.abs(expected))
    worst = max(worst, error)
assert worst < 1e-8

# Short-circuit example and the special formula for a uniform background.
field = solve_film(0.0, uniform, zeros, sheet_at(node0, sigma))
E_low = -sigma * (THICKNESS - z0) / (eps * THICKNESS)
E_up = sigma * z0 / (eps * THICKNESS)
assert np.allclose(field, two_regions(node0, E_low, E_up), rtol=1e-8)
assert field[0] < 0 < field[-1]

# Electrode charges from the numerical displacement at the metal surfaces.
q_low, q_up = eps * field[0], -eps * field[-1]
assert np.isclose(q_low, -sigma * (1 - z0 / THICKNESS), rtol=1e-8)
assert np.isclose(q_up, -sigma * z0 / THICKNESS, rtol=1e-8)

# An asymmetric thick layer acts outside itself through its centroid.
nodes = np.arange(1, CELLS)
thick = np.where((nodes >= 20) & (nodes <= 50), (nodes - 19.0) ** 2, 0.0)
thick *= sigma / thick.sum()
centroid = np.sum(thick * nodes * CELL) / sigma
thick_field = solve_film(0.0, uniform, zeros, thick)
thick_formula = sheet_fields(0.0, sigma, centroid, THICKNESS - centroid, eps, eps)
assert np.allclose(thick_field[:20], thick_formula[0], rtol=1e-8)
assert np.allclose(thick_field[50:], thick_formula[1], rtol=1e-8)

# Cancelling voltages, tested with unequal permittivities.
e_a, e_b = 10 * epsilon_0, 30 * epsilon_0
layered = two_regions(node0, e_a, e_b)
for V, cell in [(sigma * (THICKNESS - z0) / e_b, 0), (-sigma * z0 / e_a, -1)]:
    cancelled = solve_film(V, layered, zeros, sheet_at(node0, sigma))
    assert abs(cancelled[cell]) < 1e-8 * np.max(np.abs(cancelled))
V_low = sigma * (THICKNESS - z0) / eps
V_up = -sigma * z0 / eps

# Quasi-static Landau loops with one uniform P in the switching cells:
# the mean of E over these cells equals a*P + b*P^3.
a, b = -2e9, 5e10
V_STEP = 1e-3
sweep = np.arange(-2000, 2001) * V_STEP


def switching_voltages(switching, charge):
    """Upward and downward switching voltage of one uniform P in a mask."""
    def mean_field(V, P, q):
        return solve_film(V, uniform, P * switching, q)[switching].mean()
    none = np.zeros(CELLS - 1)
    from_charge = mean_field(0.0, 0.0, charge)
    per_volt = mean_field(1.0, 0.0, none)
    per_pol = mean_field(0.0, 1.0, none)
    P = -0.3
    result = []
    for voltages, sign in [(sweep, 1), (sweep[::-1][1:], -1)]:
        switched_at = None
        for V in voltages:
            drive = from_charge + per_volt * V
            linear = a - per_pol
            roots = np.roots([b, 0.0, linear, -drive])
            real = roots.real[np.abs(roots.imag) < 1e-10]
            force = drive - linear * P - b * P ** 3
            P = real[real > P].min() if force > 0 else real[real < P].max()
            if switched_at is None and sign * P > 0:
                switched_at = V
        assert switched_at is not None
        result.append(switched_at)
    return result


cell_index = np.arange(CELLS)
loop_cases = [
    ("8 nm ferroelectric above sheet", cell_index >= 20, 20, V_up),
    ("8 nm ferroelectric below sheet", cell_index < 80, 80,
     sigma * (THICKNESS - 80 * CELL) / eps),
    ("whole film switching uniformly", cell_index >= 0, 20, 0.0)]
loops = []
for name, mask, node, predicted in loop_cases:
    up0, down0 = switching_voltages(mask, np.zeros(CELLS - 1))
    up, down = switching_voltages(mask, sheet_at(node, sigma))
    centre = (up + down) / 2
    assert up0 > 0 > down0 and abs(up0 + down0) / 2 <= V_STEP
    assert abs(centre - predicted) <= V_STEP              # voltage-grid limit
    assert abs((up - down) - (up0 - down0)) <= 2.1 * V_STEP
    loops.append((name, up0, down0, up, down, centre, predicted))

# One-sided reversal: lower region down, upper region up.
P_s = np.sqrt(-a / b)
rev_low, rev_up = sheet_fields(0.0, sigma, z0, THICKNESS - z0, eps, eps, -P_s, P_s)
rev_numeric = solve_film(0.0, uniform, two_regions(node0, -P_s, P_s),
                         sheet_at(node0, sigma))
assert np.allclose(rev_numeric, two_regions(node0, rev_low, rev_up), rtol=1e-8)
assert rev_low > 0 > E_low

print(f"film thickness d = {THICKNESS*1e9:.1f} nm")
print(f"sheet depth z0 = {z0*1e9:.1f} nm")
print(f"relative background permittivity = {eps/epsilon_0:.1f}")
print(f"sheet charge sigma = {sigma/UC_CM2:.2f} uC/cm^2")
print(f"elementary charges in sheet = {sigma/e*1e-4:.3e} per cm^2")
print(f"field jump sigma/eps = {sigma/eps/MV_CM:.4f} MV/cm")
print(f"field below sheet = {E_low/MV_CM:+.4f} MV/cm")
print(f"field above sheet = {E_up/MV_CM:+.4f} MV/cm")
print(f"field below sheet = {E_low/AU_FIELD:+.3e} atomic units")
print(f"field above sheet = {E_up/AU_FIELD:+.3e} atomic units")
print(f"lower electrode charge = {q_low/UC_CM2:+.3f} uC/cm^2")
print(f"upper electrode charge = {q_up/UC_CM2:+.3f} uC/cm^2")
print(f"voltage cancelling field below sheet = {V_low:+.4f} V")
print(f"voltage cancelling field above sheet = {V_up:+.4f} V")
for node in (50, 80):
    low, up = sheet_fields(0.0, sigma, node*CELL, THICKNESS-node*CELL, eps, eps)
    print(f"sheet at {node*CELL*1e9:.1f} nm: field below {low/MV_CM:+.4f},"
          f" above {up/MV_CM:+.4f} MV/cm")
print(f"thick layer (2 to 5 nm): charge centroid = {centroid*1e9:.3f} nm")
print(f"thick layer: field below {thick_field[0]/MV_CM:+.4f},"
      f" above {thick_field[-1]/MV_CM:+.4f} MV/cm")
print(f"Landau a = {a:.2e} V m/C")
print(f"Landau b = {b:.2e} V m^5/C^3")
print(f"zero-field Landau polarization = {P_s/UC_CM2:.1f} uC/cm^2")
print(f"voltage step of loops = {V_STEP*1e3:.1f} mV")
for name, up0, down0, up, down, centre, predicted in loops:
    print(f"{name}:")
    print(f"  switching without sheet = {up0:+.3f} and {down0:+.3f} V")
    print(f"  switching with sheet = {up:+.3f} and {down:+.3f} V")
    print(f"  loop centre = {centre:+.4f} V, predicted = {predicted:+.4f} V")
print(f"one-sided reversal: field below = {rev_low/MV_CM:+.3f} MV/cm")
print(f"one-sided reversal: field above = {rev_up/MV_CM:+.3f} MV/cm")
print(f"largest relative field error in tests = {worst:.1e}")
print("done: every assertion held")
```

It prints:

```
film thickness d = 10.0 nm
sheet depth z0 = 2.0 nm
relative background permittivity = 30.0
sheet charge sigma = 1.00 uC/cm^2
elementary charges in sheet = 6.242e+12 per cm^2
field jump sigma/eps = 0.3765 MV/cm
field below sheet = -0.3012 MV/cm
field above sheet = +0.0753 MV/cm
field below sheet = -5.857e-05 atomic units
field above sheet = +1.464e-05 atomic units
lower electrode charge = -0.800 uC/cm^2
upper electrode charge = -0.200 uC/cm^2
voltage cancelling field below sheet = +0.3012 V
voltage cancelling field above sheet = -0.0753 V
sheet at 5.0 nm: field below -0.1882, above +0.1882 MV/cm
sheet at 8.0 nm: field below -0.0753, above +0.3012 MV/cm
thick layer (2 to 5 nm): charge centroid = 4.262 nm
thick layer: field below -0.2160, above +0.1604 MV/cm
Landau a = -2.00e+09 V m/C
Landau b = 5.00e+10 V m^5/C^3
zero-field Landau polarization = 20.0 uC/cm^2
voltage step of loops = 1.0 mV
8 nm ferroelectric above sheet:
  switching without sheet = +0.759 and -0.759 V
  switching with sheet = +0.683 and -0.834 V
  loop centre = -0.0755 V, predicted = -0.0753 V
8 nm ferroelectric below sheet:
  switching without sheet = +0.759 and -0.759 V
  switching with sheet = +0.834 and -0.683 V
  loop centre = +0.0755 V, predicted = +0.0753 V
whole film switching uniformly:
  switching without sheet = +1.540 and -1.540 V
  switching with sheet = +1.540 and -1.540 V
  loop centre = +0.0000 V, predicted = +0.0000 V
one-sided reversal: field below = +11.746 MV/cm
one-sided reversal: field above = -2.936 MV/cm
largest relative field error in tests = 6.2e-14
done: every assertion held
```
